\section*{Premises}

I consider two distinguishable particles of reduced mass $\mu$ that collide with energy $E=\hbar^2k^2/2\mu$, measured from the entrance threshold. I want the reaction cross section $\sigma$ as $k\to0$ and the thermal rate coefficient $K$ as $T\to0$. A prime denotes $d/dR$ and a star the complex conjugate. I make four assumptions.

(i) Beyond a radius $R_0>0$ the motion is non-relativistic and takes place in one channel, with a real, continuous, central potential $V(R)$ that vanishes at infinity. With $U=2\mu V/\hbar^2$, the reduced radial function of partial wave $l$ obeys
\begin{equation}
u''+\left[k^2-\frac{l(l+1)}{R^2}-U(R)\right]u=0,\qquad R\ge R_0 .
\label{radial}
\end{equation}

(ii) All coupling to the products lies inside $R_0$ and conserves $l$. The inner problem, solved with outgoing waves in the product channels, fixes the logarithmic derivative
\begin{equation}
\frac{u'(R_0)}{u(R_0)}=L_l=\lambda_l-i\kappa_l ,
\label{bc}
\end{equation}
with $\lambda_l$ and $\kappa_l$ real. The radial current at $R_0$ is $(\hbar/\mu)\,\mathrm{Im}(u^*u')=-(\hbar/\mu)\kappa_l|u|^2$, so loss into products means $\kappa_l\ge0$.

(iii) The reaction is exoergic, so the product wave numbers stay finite at $E=0$. I take this to mean that $L_l(E)$ has a finite limit as $E\to0$, with $\kappa_l(0)>0$ for $0\le l\le l_{\max}$. Higher partial waves do not react, which makes every sum over $l$ finite.

(iv) In thermal averages the relative motion has a Maxwell distribution at temperature $T$.

\section*{The reaction probability}

Let $f_l$ be the solution of \eqref{radial} that becomes an outgoing wave of unit modulus at large $R$. The equation is real, so $f_l^*$ solves it too, and the Wronskian of the pair is constant. Evaluating it at infinity gives
\begin{equation}
\mathrm{Im}(f_l^*f_l')=k .
\label{wronskian}
\end{equation}
I write the scattering solution as $u=f_l^*-S_lf_l$ and impose \eqref{bc}:
\begin{equation}
S_l=\left.\frac{f_l^{*\prime}-L_lf_l^*}{f_l'-L_lf_l}\right|_{R_0}.
\label{smatrix}
\end{equation}
The fraction of the incoming flux that fails to return is $P_l=1-|S_l|^2$. In the difference of the squared moduli of denominator and numerator, the terms $|f_l'|^2$ and $|L_lf_l|^2$ cancel, and the cross terms leave
\begin{equation}
|f_l'-L_lf_l|^2-|f_l^{*\prime}-L_lf_l^*|^2=4\kappa_l\,\mathrm{Im}(f_l^*f_l') .
\label{identity}
\end{equation}
With \eqref{wronskian} I obtain
\begin{equation}
P_l=\frac{4k\kappa_l}{|f_l'-L_lf_l|^2_{R_0}},\qquad 0\le P_l\le1 .
\label{prob}
\end{equation}
In the partial-wave expansion, an incident wave of unit density and speed $v=\hbar k/\mu$ carries the incoming flux $v\pi(2l+1)/k^2$ in wave $l$. Multiplying by $P_l$ and dividing by $v$ gives
\begin{equation}
\sigma_l=\frac{\pi}{k^2}(2l+1)P_l,\qquad \sigma=\sum_l\sigma_l .
\label{sigma}
\end{equation}
By (iii), $L_l$ tends to a constant. The power of $k$ in $\sigma_l$ is therefore decided by the size of $f_l$ and $f_l'$ at $R_0$, which the outer potential determines.

For the thermal rate I define $k_T=\sqrt{\mu k_BT}/\hbar$. The Maxwell weight and its moments are
\begin{equation}
w(k)=\sqrt{\frac2\pi}\,\frac{k^2}{k_T^3}\,e^{-k^2/2k_T^2},\qquad
\langle k^{2l}\rangle=(2l+1)!!\,k_T^{2l},\qquad
\langle k^{-1}\rangle=\sqrt{\frac2\pi}\,\frac1{k_T},
\label{moments}
\end{equation}
and each partial wave contributes
\begin{equation}
K_l(T)=\langle v\sigma_l\rangle=\frac{\pi\hbar}{\mu}(2l+1)\left\langle\frac{P_l}{k}\right\rangle .
\label{rate}
\end{equation}
Suppose that $P_l/k^m$ has a finite limit at $k=0$ for some $m\ge0$. Since $P_l\le1$, this ratio is then bounded for all $k$. After scaling $k$ by $k_T$, dominated convergence lets me replace $P_l$ in \eqref{rate} by its threshold form to get the leading term as $T\to0$.

\section*{Potentials falling faster than $R^{-2}$}

I make the condition on the tail precise by requiring
\begin{equation}
M=\int_{R_0}^\infty R\,|U(R)|\,dR<\infty ,
\label{short}
\end{equation}
which a tail $R^{-n}$ satisfies for $n>2$. For $U=0$ the outgoing solution is the Riccati--Hankel function $h_l(kR)$, where $h_l(x)=x[-y_l(x)+ij_l(x)]$ in terms of spherical Bessel functions. It tends to $e^{i(x-l\pi/2)}$ at large $x$. At small $x$, with $(-1)!!=1$,
\begin{equation}
\mathrm{Re}\,h_l\simeq\frac{(2l-1)!!}{x^l},\qquad
\mathrm{Im}\,h_l\simeq\frac{x^{l+1}}{(2l+1)!!}.
\label{small}
\end{equation}
Variation of constants turns \eqref{radial} into the Volterra equation
\begin{equation}
f_l(R)=h_l(kR)+\int_R^\infty G(R,s)\,U(s)f_l(s)\,ds,\qquad
G=\frac{\mathrm{Im}[h_l(ks)\,h_l^*(kR)]}{k}.
\label{volterra}
\end{equation}

To pass to $k=0$ under the integral I need a bound that is uniform in $k$. Put $\rho(R)=R/(1+kR)$. The small- and large-argument forms show that, for some constant $C$ depending on $l$, $|h_l|\le C(k\rho)^{-l}$ and $|\mathrm{Im}\,h_l|\le C(k\rho)^{l+1}$. Because $\rho$ increases with $R$, it follows for $s\ge R$ that
\begin{equation}
|G(R,s)|\le2C^2\,\frac{\rho(s)^{l+1}}{\rho(R)^l}.
\end{equation}
I now iterate \eqref{volterra} for the product $(k\rho)^lf_l$. Its kernel is bounded by $2C^2s|U(s)|$, since $\rho(s)\le s$. The integration variables of the $j$th iterate are ordered, so that iterate is bounded by $C(2C^2M)^j/j!$. The series converges uniformly in $k$, and I may take the limit term by term. Using \eqref{small}, I find
\begin{equation}
\frac{k^lf_l(R)}{(2l-1)!!}\to\phi_l(R),\qquad
\phi_l=R^{-l}+\frac1{2l+1}\int_R^\infty\left(\frac{s^{l+1}}{R^l}-\frac{R^{l+1}}{s^l}\right)U\phi_l\,ds .
\label{phi}
\end{equation}
Thus $\phi_l$ is the real zero-energy solution that behaves as $R^{-l}$ at infinity. Equation \eqref{radial} carries the convergence over to the first derivative.

Inserting \eqref{phi} in \eqref{prob}, with $L_l$ taken at $E=0$, gives
\begin{equation}
P_l\simeq4\beta_lk^{2l+1},\qquad
\beta_l=\frac{\kappa_l}{[(2l-1)!!]^2\,|\phi_l'-L_l\phi_l|^2_{R_0}} .
\label{betal}
\end{equation}
The denominator cannot vanish. The imaginary part of $\phi_l'-L_l\phi_l$ is $\kappa_l\phi_l$, so a zero would require $\phi_l=\phi_l'=0$ at $R_0$, and $\phi_l$ would vanish identically. Hence $\beta_l$ is finite and positive for $l\le l_{\max}$. Equations \eqref{sigma}, \eqref{moments} and \eqref{rate} then give Wigner's threshold laws,
\begin{equation}
\sigma_l\simeq4\pi(2l+1)\beta_l\,k^{2l-1},
\label{wigner}
\end{equation}
\begin{equation}
K_l\simeq4\pi(2l+1)(2l+1)!!\,\frac{\hbar\beta_l}{\mu}\left(\frac{\mu k_BT}{\hbar^2}\right)^{l}.
\label{wignerT}
\end{equation}
The $s$-wave cross section diverges as $1/v$, and its rate tends to a constant. Every contribution with $l\ge1$ vanishes as $T^l$.

The law does not extend to $n=2$. For $U=g/R^2$ with $\nu^2=(l+\tfrac12)^2+g>0$ and $\nu>0$, the outgoing solution is, up to a phase, $\sqrt{\pi kR/2}\,H^{(1)}_\nu(kR)$, where $H^{(1)}_\nu$ is the Hankel function of the first kind. At fixed $R$ it scales as $k^{1/2-\nu}$, so \eqref{prob} gives $P_l\propto k^{2\nu}$, and the exponent depends on the strength $g$.

\section*{The complex scattering length}

For this step I take $l=0$, drop the index on $f$, $\phi$, $L$ and $\kappa$, and strengthen \eqref{short} to $\int_{R_0}^\infty R^2|U|\,dR<\infty$, which means $n>3$ for a power tail. The kernel is now $G=\sin[k(s-R)]/k$. I subtract \eqref{phi} from \eqref{volterra} and divide by $ik$. The quantity $|G-(s-R)|/k$ is bounded by $(s-R)^2/2$ and tends to zero with $k$, so under the stronger condition its integral drops out by dominated convergence. What remains is
\begin{equation}
f=\phi+ik\chi+o(k),\qquad
\chi=R+\int_R^\infty(s-R)\,U\chi\,ds .
\label{chi}
\end{equation}
Here $\chi$ is the real zero-energy solution with $\chi-R\to0$ at infinity, where $\phi\to1$. Their Wronskian is therefore $\phi\chi'-\chi\phi'=1$.

With $A=\phi'-L\phi$ and $B=\chi'-L\chi$ at $R_0$, equation \eqref{smatrix} becomes
\begin{equation}
S_0=\frac{A-ikB}{A+ikB}+o(k)=1-2ika+o(k),\qquad a=\frac BA\equiv\alpha-i\beta ,
\label{length}
\end{equation}
where $a$ is evaluated at $E=0$. The combination $\chi-a\phi$ satisfies \eqref{bc} and behaves as $R-a$ at large $R$, which identifies $a$ as the scattering length. Its imaginary part follows from the Wronskian:
\begin{equation}
\mathrm{Im}(BA^*)=-\kappa\,(\phi\chi'-\chi\phi')=-\kappa,\qquad
\beta=\frac{\kappa}{|A|^2}=\beta_0 .
\end{equation}
Equations \eqref{wigner} and \eqref{wignerT} for $l=0$ now read
\begin{equation}
\sigma\simeq\frac{4\pi\beta}{k},\qquad K(0)=\frac{4\pi\hbar\beta}{\mu}.
\label{zero}
\end{equation}
For $2<n\le3$ the integral defining $\chi$ diverges, so \eqref{length} supplies no scattering length. Equation \eqref{zero} still holds there, with $\beta$ read as $\beta_0$ from \eqref{betal}.

\section*{Attractive Coulomb entrance}

For charges $+e$ and $-e$ I take, beyond $R_0$,
\begin{equation}
V=-\frac{e^2}{4\pi\varepsilon_0R},\qquad U=-\frac{2}{bR},\qquad b=\frac{4\pi\varepsilon_0\hbar^2}{\mu e^2}.
\end{equation}
This violates \eqref{short}, but \eqref{prob} and \eqref{sigma} remain valid, because the logarithmic Coulomb phase changes neither the asymptotic modulus of $f_l$ nor its flux. I need the new behaviour of $f_l$ at small $k$.

Define $q=\sqrt{k^2+2/(bR)}$ and $t=2/(bRq^2)$, so that $0<t\le1$. The Liouville--Green theorem gives the outgoing solution as
\begin{equation}
f_l=\sqrt{\frac kq}\,\exp\left(i\theta+i\int_{R_0}^Rq\,ds\right)(1+\epsilon),\qquad |\epsilon|\le e^{W}-1,
\label{lg}
\end{equation}
with $\theta$ a constant phase and the same bound on $|\epsilon'|/q$, provided that the integral
\begin{equation}
W(R)=\int_R^\infty\left|q^{-1/2}\left(q^{-1/2}\right)''-\frac{l(l+1)}{qs^2}\right|ds
\end{equation}
is finite. Differentiation gives $q^{-1/2}(q^{-1/2})''=(5t^2/16-t/2)/(qR^2)$, and the factor in parentheses has modulus at most $1/5$. Since $q\ge\sqrt{2/(bR)}$,
\begin{equation}
W(R)\le\left[l(l+1)+\frac15\right]\sqrt{\frac{2b}{R}} .
\end{equation}
This bound vanishes at large $R$ and is independent of $k$. I can therefore fix $f_l/\sqrt k$ by \eqref{lg} at a large radius, with an error as small as I please for all $k$, and continue inward over a finite interval on which solutions depend continuously on $k^2$. It follows that $f_l/\sqrt k$ tends, up to a constant phase, to the zero-energy solution $\psi_l$ that is outgoing with amplitude $q^{-1/2}$.

At $k=0$ the substitution $u=\sqrt R\,Z(z)$ with $z=\sqrt{8R/b}$ turns \eqref{radial} into Bessel's equation of order $2l+1$. The outgoing solution is
\begin{equation}
\psi_l=\sqrt{\pi R}\;H^{(1)}_{2l+1}(z).
\label{psi}
\end{equation}
Its normalisation is the required one, since at large $z$ I have $|\psi_l|^2\to2R/z=\sqrt{bR/2}=1/q$. Correspondingly, $\mathrm{Im}(\psi_l^*\psi_l')=1$.

The factor $k$ in $|f_l|^2\simeq k|\psi_l|^2$ now cancels the one in the numerator of \eqref{prob}. Writing $\psi_l'/\psi_l=d_l+ip_l$ at $R_0$, where the Wronskian gives $p_l=1/|\psi_l|^2>0$, I get
\begin{equation}
P_l(0)=\frac{4\kappa_l}{|\psi_l'-L_l\psi_l|^2_{R_0}}
=\frac{4\kappa_lp_l}{(d_l-\lambda_l)^2+(p_l+\kappa_l)^2}.
\label{pcoul}
\end{equation}
This is finite and positive for every $l\le l_{\max}$, so all reactive partial waves share one threshold law. With $N=\sum_l(2l+1)P_l(0)$, equations \eqref{sigma}, \eqref{moments} and \eqref{rate} give
\begin{equation}
\sigma\simeq\frac{\pi\hbar^2N}{2\mu E},\qquad
K(T)\simeq N\hbar^2\sqrt{\frac{2\pi}{\mu^3k_BT}} .
\label{coulomb}
\end{equation}
Under premises (i)--(iv), an attractive Coulomb entrance thus gives $\sigma\propto1/E$ and $K\propto T^{-1/2}$.

\section*{Illustration: $\mathrm{H^++H^-\to H+H}$}

I model mutual neutralisation with two distinguishable point charges of masses $m_p$ and $m_p+2m_e$. Then $\mu=0.5039$~amu and $b=0.0576$~pm. I assume a reaction radius $R_0=1$~nm and a dimensionless absorption strength $\gamma=0.1$, which enters through the assumed boundary condition
\begin{equation}
L_l=d_l-i\gamma p_l,\qquad l\le l_{\max}.
\end{equation}
The numbers below belong to this model. I let a partial wave react if its radial kinetic energy at $R_0$ is non-negative at $E=0$, that is, if $l(l+1)\le2R_0/b$. This gives $l_{\max}=185$.

Equation \eqref{pcoul} yields the same probability for each of these waves, and the sum of $2l+1$ is a square:
\begin{equation}
P=\frac{4\gamma}{(1+\gamma)^2}=0.331,\qquad N=P\,(l_{\max}+1)^2=1.14 \times 10^{4}.
\end{equation}
By \eqref{coulomb}, the product $\sigma E$ tends to $1.49 \times 10^{-14}$~cm$^2$\,eV. The leading threshold terms are $\sigma=1.49 \times 10^{-11}$~cm$^2$ at $E=1$~meV and $K=1.12 \times 10^{-6}$~cm$^3$\,s$^{-1}$ at $T=10$~K.

To isolate the effect of the attraction, I keep the same $s$-wave boundary condition and set $U=0$ outside $R_0$. From \eqref{psi}, that condition has $\lambda_0=0.250$~nm$^{-1}$ and $\kappa_0=18.6$~nm$^{-1}$. Now $\phi=1$ and $\chi=R$, so \eqref{length} gives
\begin{equation}
a=R_0-\frac1{L_0},\qquad \beta=\frac{\kappa_0}{\lambda_0^2+\kappa_0^2}=0.0537\ \mathrm{nm}.
\end{equation}
Without the attraction, the rate tends to the constant $K(0)=8.50 \times 10^{-11}$~cm$^3$\,s$^{-1}$ of \eqref{zero}, carried by the $s$ wave. With it, all $186$ reactive partial waves contribute at threshold, and the rate grows as $T^{-1/2}$ as the temperature falls.